\section*{Solving the linearised Boltzmann equation iteratively for low-field channel mobility}

\section{What the iterative setting changes}

For a model InGaAs channel at 300 K, dropping the electrons that scatter \emph{into} each state gives a mobility of 5057 cm$^2$/Vs. Keeping them gives 11321 cm$^2$/Vs. One conjugate-gradient iteration already gives 11028 cm$^2$/Vs, 2.6\% below the converged value, although its equation residual is still 21\% of the source. The factor of two and the small error at a large residual both follow from the structure of the collision matrix.

A transport program may offer a choice between a relaxation-time formula and an iterative solution of the linearised Boltzmann equation. This guide derives the second option in a symmetric form, and from it the choice of grid, null-space treatment and stopping tolerance.

\section{From collision rates to a symmetric matrix}

Divide the band into cells $i$ of equal phase-space weight, with energy $E_i$, velocity $v_i$ along the field and equilibrium Fermi occupation $f_i$. Let $P_{ij}$ be the rate from a state in $i$ into cell $j$ when $j$ is empty. Phonons stay in equilibrium at temperature $T$, and spin is conserved. For an occupation $n_i$, Pauli blocking gives
\begin{equation}
C_i=\sum_j\left[P_{ji}n_j(1-n_i)-P_{ij}n_i(1-n_j)\right].
\end{equation}

Suppose $E_j=E_i+\hbar\omega$. Absorption and emission share a squared matrix element, so $P_{ij}=RN$ and $P_{ji}=R(N+1)$, with $(N+1)/N=e^{\hbar\omega/k_BT}$. The Fermi function obeys
\begin{equation}
\frac{f_i(1-f_j)}{f_j(1-f_i)}=e^{(E_j-E_i)/k_BT}.
\end{equation}
The ratio of upward to downward equilibrium flux is therefore $e^{(E_j-E_i-\hbar\omega)/k_BT}=1$, and
\begin{equation}
G_{ij}\equiv P_{ij}f_i(1-f_j)=G_{ji}.
\end{equation}
Elastic scattering obeys the same relation, with equal energies and equal rates.

Now set $n_i=f_i+h_i\phi_i$ with $h_i=f_i(1-f_i)$, and keep first order in $\phi$. The incoming term changes by
\begin{align}
P_{ji}\left[h_j\phi_j(1-f_i)-f_jh_i\phi_i\right]
&=G_{ij}\left[(1-f_j)\phi_j-f_i\phi_i\right].
\end{align}
Exchanging $i$ and $j$ gives the change of the outgoing term, $G_{ij}[(1-f_i)\phi_i-f_j\phi_j]$. In the difference the blocking factors combine to one:
\begin{equation}
\delta C_i=\sum_jG_{ij}(\phi_j-\phi_i)\equiv-(K\phi)_i.
\end{equation}
Thus $K_{ij}=\delta_{ij}\sum_lG_{il}-G_{ij}$. Since $G$ is symmetric, so is $K$, and
\begin{align}
\phi^TK\phi&=\sum_{ij}G_{ij}(\phi_i^2-\phi_i\phi_j)
=\tfrac12\sum_{ij}G_{ij}(\phi_i-\phi_j)^2\ge0.
\end{align}
The second equality averages the sum with its copy under $i\leftrightarrow j$.

The electron charge is $-e$ and the field is $F$. In a uniform steady state the force term is $-eFv_i\,\partial f_i/\partial E$. Since $\partial f/\partial E=-h/k_BT$, this equals $+eFv_ih_i/k_BT$, and it must balance $\delta C_i$:
\begin{equation}
K\phi=-\frac{eF}{k_BT}\,hv.
\end{equation}
Write $y_i=\sqrt{h_i}\,\phi_i$ and divide row $i$ by $\sqrt{h_i}$:
\begin{equation}
Ay=-\frac{eF}{k_BT}b,\qquad
A_{ij}=\frac{K_{ij}}{\sqrt{h_ih_j}},\qquad b_i=\sqrt{h_i}\,v_i.
\end{equation}
If $Ax=b$, then $y=-(eF/k_BT)x$. The mean velocity is $\sum_iv_ih_i\phi_i/\sum_if_i=b^Ty/\sum_if_i$, and the positive mobility is minus this velocity divided by $F$:
\begin{equation}
\boxed{\mu=\frac{e}{k_BT\sum_if_i}\,b^TA^+b.}
\label{mob}
\end{equation}
The pseudoinverse $A^+$ acts as the inverse outside the null space of $A$.

\paragraph{Which occupation factor to use.} The matrix acting on $\delta f=h\phi$ is $Kh^{-1}$, which is not symmetric. Rescaling it with weights $s_i$ gives $B_{ij}=s_i^{-1/2}K_{ij}h_j^{-1}s_j^{1/2}$, so
\begin{equation}
\frac{B_{ij}}{B_{ji}}=\frac{h_is_j}{h_js_i}.
\end{equation}
Every coupled pair is symmetric when $s\propto h$. The choice $s=f$ leaves the ratio $(1-f_i)/(1-f_j)$, which tends to one in a dilute gas but not in a degenerate one. Measure asymmetry by the Frobenius norm of $B-B^T$ relative to that of $B$. For the channel below, on a grid of 150 energies and 12 angles, it is 0.32 without scaling, 0.05 with $\sqrt f$, and at rounding level with $\sqrt h$. Of these three forms, only the last is symmetric, as conjugate gradients require.

\paragraph{Grid energies.} Detailed balance holds on the grid if coupled cells differ by the phonon energy. When a program broadens energy conservation, a mismatch of 5 meV at 300 K makes the flux ratio $e^{5/25.85}=1.21$. A remedy is to form one symmetric $G_{ij}$ per pair and build both diagonal and off-diagonal parts of $K$ from it. For unequal cell weights $w_i$, use $G_{ij}=w_if_i(1-f_j)P_{ij}$ and replace $h_i$ by $w_ih_i$ and $\sum f_i$ by $\sum w_if_i$.

\section{Particle conservation and the null space}

A constant $\phi$ gives $K\phi=0$: it is a small shift of the chemical potential. In scaled variables the normalised null vector is $u=\sqrt h/|\sqrt h|$. The quadratic form vanishes exactly when $\phi$ is constant on each connected set of cells, so there is one null vector per set.

This matters for inelastic scattering. With elastic scattering and a single phonon energy, an electron starting at $E$ reaches only $E\pm\hbar\omega,E\pm2\hbar\omega,\ldots$. Each such ladder conserves its own particles. On a uniform energy grid with phonon steps of $p$ and $q$ cells, the number of ladders is $g=\gcd(p,q)$ if the grid has at least $p+q$ energies. To see this, take a window of $p+q$ cells numbered from zero. From cell $r<q$ move up by $p$; otherwise move down by $q$. Both moves add $p$ modulo $p+q$, and repetition visits every cell with the same remainder modulo $g$. Neighbouring windows overlap, which joins these sets along the grid, while no move changes the remainder. Elastic scattering joins the angles at each energy.

Phonons of 30 and 34 meV on a 2 meV grid take 15 and 17 steps, so there is one null vector. A 1 meV grid gives 30 and 34 steps and two null vectors. The 30 meV phonon alone on the 2 meV grid gives fifteen. Counting zero eigenvalues of the matrices gives the same numbers. Refining a grid can thus enlarge the null space.

The mobility survives this because each null vector here is isotropic, whereas $b$ is odd under reversal of the wavevector. Their product is zero, so \eqref{mob} is finite. A quadrature that breaks this symmetry can give $b$ a spurious part along $u$. The projector $Q=1-uu^T$ removes it. If there are several null vectors and the source is not odd on the grid, all of them must be projected out.

\section{Conjugate gradients and the residual}

Start with $x_0=0$ and $r_0=p_0=Qb$. Each iteration is
\begin{align}
\alpha_k&=\frac{r_k^Tr_k}{p_k^TQAp_k},&
x_{k+1}&=x_k+\alpha_kp_k,\\
r_{k+1}&=r_k-\alpha_kQAp_k,&
p_{k+1}&=r_{k+1}+\frac{r_{k+1}^Tr_{k+1}}{r_k^Tr_k}\,p_k.
\end{align}
At the end, compute $Qb-Ax$ afresh, because the recursively updated residual can drift from the true one through rounding.

Without $Q$, a contaminated source has no solution. Since $u^TA=0$, the residual keeps $u^Tr_k=u^Tb$ at every iteration. The search directions inherit this part with positive coefficients, so the null component of $x_k$ grows. On the small grid, add to $b$ a null part of $10^{-3}|b|$. In twelve unprojected iterations the lowest relative residual is about $1.6\times10^{-3}$, and the null component reaches 4.3 times the norm of the true solution. With projection the residual falls to $10^{-10}$. Further unprojected iterations do not hold the residual at its minimum; it grows. A residual that falls, turns and then rises is therefore a reason to inspect $u^Tb$ before raising the iteration limit.

\paragraph{Why the mobility converges early.} Let $b$ now denote the projected source and $x_*$ the solution. Conjugate gradients minimise $\frac12x^TAx-b^Tx$ in a growing search space. At the minimum, $r_k$ is orthogonal to that space, which contains $x_k$, so $x_k^Tr_k=0$. With $r_k=A(x_*-x_k)$,
\begin{align}
b^T(x_*-x_k)&=x_*^TA(x_*-x_k)\nonumber\\
&=(x_*-x_k)^TA(x_*-x_k)+x_k^Tr_k\nonumber\\
&=r_k^TA^+r_k.
\label{err}
\end{align}
The mobility error is quadratic in the residual and cannot be negative. Also, $x_k^TAx_k=b^Tx_k$ makes the minimum equal to $-\frac12b^Tx_k$. A larger search space cannot raise this minimum, so the mobility estimate does not fall, apart from rounding.

For a parabolic band of mass $m$, integration by parts gives the sum rule
\begin{align}
\sum_ih_iv_i^2&=-k_BT\sum_iv_i\frac{\partial f_i}{\hbar\,\partial k_x}
=k_BT\sum_if_i\frac{\partial v_i}{\hbar\,\partial k_x}
=\frac{k_BT}{m}\sum_if_i,
\end{align}
up to grid error. Let $\rho_k=|r_k|/|b|$, and let $\lambda_{\rm odd}$ be the smallest eigenvalue of $A$ for odd functions. Since $A$ preserves parity, \eqref{err} gives
\begin{equation}
0\le\mu-\mu_k\le\frac{e}{m\lambda_{\rm odd}}\rho_k^2.
\label{bound}
\end{equation}
If the grid mixes parity, the smallest nonzero eigenvalue of the whole matrix must replace $\lambda_{\rm odd}$.

\paragraph{The first iteration.} It gives $x_1\propto b$, hence $\phi\propto v$. This is a Fermi distribution displaced slightly in momentum. Its mobility is $e/(m\nu)$ with $\nu=b^TAb/b^Tb$, the rate at which the displaced gas loses momentum. Later iterations let the displacement depend on energy.

\paragraph{Elastic limit.} For isotropic elastic scattering at an energy-independent rate $1/\tau$, the incoming term averages $v$ over angle and vanishes. Then $Ab=b/\tau$, one iteration suffices, and $\mu=e\tau/m$.

\section{A polar-phonon channel}

The example is one parabolic subband in a hard-wall well of width $L=12$ nm, with $n=10^{12}$ cm$^{-2}$ and $m=0.05m_e$. In two dimensions the density of states $D=m/(\pi\hbar^2)$ is constant, so uniform energy--angle cells have equal weight. From $n=Dk_BT\ln(1+e^{E_F/k_BT})$ the Fermi level is 43.5 meV above the subband edge, against $k_BT=25.9$ meV. Blocking matters.

The phonons have energies 30 and 34 meV. Each has strength $\kappa=\frac12(1/11.6-1/13.9)=0.00713$, half the difference of the inverse high-frequency and static dielectric constants. In a volume $\Omega$ the squared polar coupling is $e^2\hbar\omega\kappa/(2\varepsilon_0\Omega Q^2)$, with $Q^2=q^2+q_z^2$. Summing over $q_z$ uses
\begin{equation}
\int\frac{dq_z}{2\pi}\frac{e^{iq_z(z-z')}}{q^2+q_z^2}=\frac{e^{-q|z-z'|}}{2q}.
\end{equation}
The golden rule, with density of states $m/(2\pi\hbar^2)$ per spin and $N_\theta$ angles, gives
\begin{equation}
P_{ij}=\frac{m}{\hbar^3N_\theta}\,
\frac{e^2\hbar\omega\kappa}{2\varepsilon_0}\,\frac{F(qL)}{2q}
\times\begin{cases}N&\text{absorption}\\N+1&\text{emission.}\end{cases}
\end{equation}

Here $F(a)=\int_0^1\rho g\,ds$, with $\rho=1-\cos2\pi s$ and $g(s)=\int_0^1\rho(s')e^{-a|s-s'|}ds'$. Differentiating twice gives $g''-a^2g=-2a\rho$. With $d=a^2+4\pi^2$, the symmetric solution is
\begin{equation}
g=\frac2a-\frac{2a\cos2\pi s}{d}+c\left(e^{-as}+e^{-a(1-s)}\right).
\end{equation}
At $s=0$ all charge lies to the right, so $g'(0)=ag(0)$, which gives $c=-4\pi^2/(ad)$. Integration against $\rho$ yields
\begin{equation}
F(a)=\frac1d\left[3a+\frac{8\pi^2}{a}-\frac{32\pi^4(1-e^{-a})}{a^2d}\right].
\end{equation}

Static short-range disorder gives an isotropic rate $mS/\hbar^3$, where $S$ is the area integral of the potential correlation. For alloy disorder $S=x(1-x)U^2(a_0^3/4)\,3/(2L)$; the last factor is the integral of the squared subband density. With $x=0.53$, $U=0.5$ eV and $a_0=0.587$ nm the rate is 0.392 ps$^{-1}$. Alone it would give $e\tau/m\approx9.0\times10^4$ cm$^2$/Vs, so phonons dominate.

\subsection{Reading the iteration history}

The main grid has 200 energies in 2 meV steps and 48 angles, 9600 cells in all.

\begin{center}
\begin{tabular}{ccc}
Iteration & $\rho_k$ & $\mu_k$ (cm$^2$/Vs)\\
1 & 0.212 & 11028.0\\
2 & 0.077 & 11280.8\\
4 & 0.011 & 11320.5\\
8 & 0.00025 & 11321.3
\end{tabular}
\end{center}

The lowest odd eigenvalue depends on the grid: it is 2.92 ps$^{-1}$ on the small grid and 2.40 ps$^{-1}$ on the main grid (2.35 ps$^{-1}$ with 192 angles). With 48 angles it keeps falling as higher energies are included, to 1.80 ps$^{-1}$ with the top at 800 meV and 1.65 ps$^{-1}$ at 1200 meV, so the bound must be evaluated for the grid in use. With the main-grid value, the prefactor in \eqref{bound} is
\begin{equation}
\frac{e}{m\lambda_{\rm odd}}=\frac{3.52\times10^{12}}{2.40\times10^{12}}
\simeq1.47\ {\rm m^2/Vs}=1.47\times10^4\ {\rm cm^2/Vs}.
\end{equation}
At the first iteration the estimated limit is $14700\times0.212^2\simeq660$ cm$^2$/Vs, and the actual error is 293. A residual of $10^{-2}$ limits the error to about 1.5 cm$^2$/Vs, or 0.01\%. That is ample for mobility here. The distribution itself has an error linear in the residual, so energy-resolved output deserves a tighter tolerance.

The smallest nonzero eigenvalue of the whole small-grid matrix is 0.113 ps$^{-1}$, 26 times below the lowest odd eigenvalue of that grid. Losing parity there would loosen the bound by that factor.

Halving the energy step at fixed energy range and angle count changes the mobility by about 0.1 cm$^2$/Vs. The small grid, with fewer angles and its top lowered from 400 to 300 meV, gives 11302 cm$^2$/Vs, a change of 0.2\%.

\subsection{Why incoming scattering doubles the mobility}

Write $A=\Gamma-W$, where $\Gamma_i=\sum_jG_{ij}/h_i$ is diagonal and $W_{ij}=G_{ij}/\sqrt{h_ih_j}$ describes incoming electrons. Neglecting $W$ gives $b^T\Gamma^{-1}b$ in \eqref{mob}, hence 5057 cm$^2$/Vs.

The polar rate falls with $q$, because both $F$ and $1/q$ fall, and $q$ rises with scattering angle. Small angles are favoured, so the angular average of the rate times $\cos\theta$ is positive. For functions varying as $\cos\theta$, $W$ then has no negative elements between energies. A matrix with non-negative elements has its spectral radius as an eigenvalue. For $\Gamma^{-1/2}W\Gamma^{-1/2}$ this eigenvalue is below one, because $A$ is positive there. Hence the series
\begin{equation}
A^{-1}=\Gamma^{-1}+\Gamma^{-1}W\Gamma^{-1}+\cdots
\end{equation}
converges, and each correction to the mobility is non-negative. An electron that leaves its state usually keeps part of its forward velocity; the out-scattering formula counts that velocity as lost. For isotropic scattering $W$ contributes nothing and the cheaper setting is sufficient.

The size of the factor depends on how the coupling is screened. Static screening by the electrons weakens small-angle scattering most. With the static screening described below, the mobilities with and without incoming electrons are 15300 and 11200 cm$^2$/Vs, a ratio of only 1.4. Static screening overstates this reduction: with the random-phase response at the phonon frequencies the values are about 14200 and 7800 cm$^2$/Vs, a ratio near 1.8.

\section{How far to trust the number}

Room-temperature mobilities of good InGaAs quantum wells are roughly $10^4$ cm$^2$/Vs, the size found here. The agreement in size does not validate the model, whose material parameters are rough typical values and whose omissions partly cancel. The following estimates change one assumption at a time, with density and well width fixed.

\begin{itemize}
\item \textbf{Screening.} Dividing the polar coupling by $1+q_sF/q$, with $q_s=e^2(\partial n/\partial E_F)/(2\varepsilon_0\varepsilon_\infty)$, raises the mobility to 15300 cm$^2$/Vs, by 35\%. Static screening assumes that the electrons follow the phonon field instantly. The long-wavelength plasmon energy $\hbar[ne^2q/(2\varepsilon_0\varepsilon_\infty m)]^{1/2}$ is 32 meV at $q=0.35\sqrt{2\pi n}$, close to the phonon energies, so this assumption is poor. Using the random-phase response at each phonon frequency instead gives about 14200 cm$^2$/Vs, a rise of about 25\%. Mixed plasmon--phonon modes are still left out.
\item \textbf{Nonparabolicity.} Take $m(E)=0.041m_e[1+2\alpha(E_1+E)]$ with $\alpha=1.2$ eV$^{-1}$ and subband energy $E_1=52$ meV. From the subband edge to $2k_BT$ above the mean energy weighted by $hv^2$ (80 meV), the mass runs from 0.046 to 0.059$m_e$. Using either value throughout gives 12900 or 8800 cm$^2$/Vs. Letting the mass vary with energy in the velocity and density of states gives 10000 cm$^2$/Vs, 12\% below the main result.
\item \textbf{Other elastic scattering.} Well-width fluctuations of 0.3 nm and correlation length 5 nm give $S=\pi(0.3\,{\rm nm}\times5\,{\rm nm}\times2E_1/L)^2$ and, in the short-range limit, 0.53 ps$^{-1}$. Acoustic phonons give $S=\Xi^2k_BT/C\times3/(2L)$ and 0.21 ps$^{-1}$ for $\Xi=7$ eV, $C=120$ GPa. Screened donors of density $n$, 12 nm from the electron sheet, add a momentum-loss rate of 0.06 ps$^{-1}$ at 80 meV in the Born approximation. Including all three as isotropic, energy-independent rates lowers the mobility to 9000 cm$^2$/Vs, by 21\%. This overstates the loss. The typical electron wavevector times the correlation length $\Lambda=5$ nm is about 1.6, so roughness is not short-ranged here. For a Gaussian correlation, the factor $e^{-q^2\Lambda^2/4}$ weakens large-angle scattering and cuts the mean momentum-loss rate from roughness to 0.13 ps$^{-1}$. The donor rate, averaged over energy with weight $hv^2$, is 0.14 ps$^{-1}$. Keeping the angle and energy dependence of both gives 9800 cm$^2$/Vs, a reduction of 13\%.
\end{itemize}

In the hard-wall model the second subband holds 0.7\% as many electrons as the first. Finite barriers of 0.5 eV, with a barrier mass of 0.075$m_e$, lower the gap between the subbands from 157 to 100 meV and raise this share to about 6\%, so a real well may need both subbands. The mean collision broadening, $\hbar\Gamma$ weighted by $h$, is 4.4 meV: smaller than $k_BT$ and the phonon energies, but not negligible beside them. Two significant digits are the most this model deserves, however small the residual.

The linear equation also sets a field scale. The root-mean-square $\phi$, weighted by $h$, reaches 0.1 at about 180 V/cm. A drop of 0.5 V across 100 nm is $5\times10^4$ V/cm, nearly 300 times larger. The computed mobility describes the low-field channel, not transport under such a drain bias.
